# Image corrections for defect cells whose added carrier is delocalized: a numerical check

```python
# Result under test: the image correction of a periodic defect cell is
# q_loc^2 * M, M = alpha*k/(2*eps*L), with q_loc the LOCALIZED charge.
# A carrier in an extended band-edge state does not count in q_loc.
# L: cubic cell side (nm); eps: relative permittivity; k: e^2/(4 pi eps0);
# energies are in eV, from the conduction-band edge; charges in units of e.
# Model: one effective-mass electron, short-range well and/or Gaussian core,
# mean-density (Hartree) electrostatics with a uniform background.
import numpy as np
from scipy import constants as sc
from scipy.fft import fftn, ifftn
from scipy.integrate import dblquad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.special import erfc

K = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
EPS, MASS = 10.0, 0.35
KE = K / EPS
KIN = sc.hbar**2 / (2 * MASS * sc.m_e) / sc.e * 1e18  # hbar^2/2m, eV nm^2
WIDTH, DEEP, WEAK, SIGMA = 0.30, 12.0, 0.5, 0.10
L0 = 1.5
SIZES = (1.5, 2.0, 2.5, 3.0)


def lattice_radii(n):
    i = np.arange(-n, n + 1)
    x, y, z = np.meshgrid(i, i, i, indexing="ij")
    r = np.sqrt((x**2 + y**2 + z**2).astype(float)).ravel()
    return r[r > 0]


def ewald_alpha(eta=2.0):
    r = lattice_radii(5)
    g2 = (2 * np.pi * r)**2
    xi = np.sum(4 * np.pi / g2 * np.exp(-g2 / (4 * eta**2)))
    xi += np.sum(erfc(eta * r) / r)
    return -(xi - np.pi / eta**2 - 2 * eta / np.sqrt(np.pi))


ALPHA = ewald_alpha()
# Direct sum over neutral cubes; pi/6 restores zero mean potential.
cube = 3 * dblquad(lambda y, x: 1 / np.sqrt(1 + x*x + y*y), 0, 1, 0, 1)[0]
n_shell = 30
direct = np.sum(1 / lattice_radii(n_shell)) - (2*n_shell + 1)**2 * cube
alpha_direct = -(direct - np.pi / 6)
assert abs(alpha_direct - ALPHA) < 2e-3


def image_energy(L, eps=EPS):
    return ALPHA * K / (2 * eps * L)


def solve_cell(L, depth=0.0, core=0.0, electron=True, disorder=0.0):
    """Total energy and diagnostics of a periodic cell, electron at Gamma."""
    n = 2 * round(L / 0.075 / 2)
    vol, dv = L**3, (L / n)**3
    x = np.fft.fftfreq(n) * L
    g = 2 * np.pi * np.fft.fftfreq(n, d=L / n)
    g2 = g[:, None, None]**2 + g[None, :, None]**2 + g[None, None, :]**2
    inv = np.zeros_like(g2)
    inv[g2 > 0] = 1 / g2[g2 > 0]
    coul = 4 * np.pi * KE / vol * inv
    core_g = core * np.exp(-SIGMA**2 * g2 / 2)
    if not electron:
        return {"E": 0.5 * np.sum(coul * core_g**2)}
    line = sum(np.exp(-(x - j * L)**2 / WIDTH**2) for j in range(-3, 4))
    shape = line[:, None, None] * line[None, :, None] * line[None, None, :]
    well = -depth * shape
    if disorder > 0:
        noise = np.random.default_rng(7).normal(size=(n, n, n))
        noise = ifftn(fftn(noise) * np.exp(-g2 * 0.15**2 / 2)).real
        noise -= noise.mean()
        well = well + disorder * noise / noise.std()
    kinetic = KIN * g2
    psi = 0.3 + shape
    psi /= np.sqrt(np.sum(psi**2) * dv)
    converged = False
    for _ in range(600):
        charge = core_g - fftn(psi**2) * dv
        phi = ifftn(coul * charge).real * n**3
        hpsi = ifftn(kinetic * fftn(psi)).real + (well - phi) * psi
        eig = np.sum(psi * hpsi) * dv
        res = hpsi - eig * psi
        if np.sqrt(np.sum(res**2) * dv) < 1e-6:
            converged = True
            break
        psi = psi - ifftn(fftn(res) / (kinetic + abs(eig) + 0.5)).real
        psi /= np.sqrt(np.sum(psi**2) * dv)
    assert converged
    one_body = eig + np.sum(phi * psi**2) * dv
    hartree = 0.5 * np.sum(coul * np.abs(charge)**2)
    h = n // 2
    return {"E": one_body + hartree, "hartree": hartree,
            "fraction": 1 / (vol * np.sum(psi**4) * dv),
            "spread": abs(phi[h, h, h] - phi[h, 0, 0])}


def solve_radial(potential, h, rmax, hartree):
    """Isolated s state on a radial grid: energy and mean square radius."""
    r = h * np.arange(1, int(rmax / h))
    vh = np.zeros_like(r)
    old = np.inf
    for _ in range(100):
        diag = 2 * KIN / h**2 + potential(r) + vh
        off = np.full(len(r) - 1, -KIN / h**2)
        e, u = eigh_tridiagonal(diag, off, select="i", select_range=(0, 0))
        p = u[:, 0]**2 / np.sum(u[:, 0]**2)
        total = e[0] - 0.5 * np.sum(p * vh)
        if not hartree or abs(total - old) < 1e-9:
            return total, np.sum(p * r**2)
        old = total
        inside = np.cumsum(p) - p / 2
        outer = np.sum(p / r) - np.cumsum(p / r) + p / (2 * r)
        vh = KE * (inside / r + outer)
    raise AssertionError("radial iteration did not converge")


# Localized carrier: corrected cell energy against the isolated solution.
iso, r2 = solve_radial(lambda r: -DEEP * np.exp(-r**2 / WIDTH**2),
                       0.002, 3.0, True)
deep = {L: solve_cell(L, DEEP) for L in SIZES}
deep_corr = {}
for L, tol in zip(SIZES, (0.04, 0.008, 0.003, 0.003)):
    # Looser at small L: wave-function overlap between neighbouring cells.
    cubic = 2 * np.pi * KE * r2 / (3 * L**3)
    deep_corr[L] = deep[L]["E"] + image_energy(L) - cubic
    assert abs(deep_corr[L] - iso) < tol, (L, deep_corr[L], iso)

# Unbound carrier: scattering length from the zero-energy radial equation.
sol = solve_ivp(
    lambda r, y: [y[1], -WEAK / KIN * np.exp(-r**2 / WIDTH**2) * y[0]],
    (0, 3), [0, 1], rtol=1e-10, atol=1e-12)
assert np.all(sol.y[0][1:] > 0) and sol.y[1][-1] > 0  # no bound s state
a_s = 3 - sol.y[0][-1] / sol.y[1][-1]
weak = {L: solve_cell(L, WEAK) for L in SIZES}
contact = {}
for L in SIZES:
    contact[L] = 4 * np.pi * KIN * a_s / L**3 * (1 + ALPHA * a_s / L)
    assert abs(weak[L]["E"] / contact[L] - 1) < 0.04, (L, weak[L]["E"])
assert weak[L0]["fraction"] > 0.9 and deep[L0]["fraction"] < 0.2
assert weak[L0]["spread"] < 0.05 * deep[L0]["spread"]

# Charged cores with one added electron: nominal versus localized charge.
M = image_energy(L0)
levels = {0: (weak[L0]["E"], weak[L0]["E"] + M)}
for q in (1, 2):
    bare = solve_cell(L0, core=q, electron=False)["E"]
    full = solve_cell(L0, core=q)["E"]
    core_iso = q**2 * KE / (2 * np.sqrt(np.pi) * SIGMA)
    cubic = 2 * np.pi * KE * q**2 * SIGMA**2 / L0**3
    assert abs(bare + q**2 * M - cubic - core_iso) < 1e-4
    assert abs(full + q**2 * M - core_iso) < 0.02
    wrong = full + (q - 1)**2 * M - core_iso
    assert abs(wrong - ((q - 1)**2 - q**2) * M) < 0.02
    raw = full - bare
    assert abs(raw) < 0.1 * (2 * q - 1) * M
    levels[q] = (raw, (full + (q - 1)**2 * M) - (bare + q**2 * M))

# Sizes of effects outside the Gamma-point, extended-carrier model.
ryd_ev = sc.physical_constants["Rydberg constant times hc in eV"][0]
ry = ryd_ev * MASS / EPS**2
bohr = sc.physical_constants["Bohr radius"][0] * 1e9 * EPS / MASS
for q in (1, 2):
    e_h, _ = solve_radial(lambda r: -q * KE / r, 0.01, 20.0, False)
    assert abs(e_h / (-q**2 * ry) - 1) < 0.01
kf = (3 * np.pi**2 / L0**3)**(1 / 3)
filling = 0.6 * KIN * kf**2
k1 = ((np.arange(60) + 0.5) / 60 - 0.5) * 2 * np.pi / L0
k2 = k1[:, None, None]**2 + k1[None, :, None]**2 + k1[None, None, :]**2
band = np.sort(KIN * k2.ravel())
assert abs(np.mean(band[:len(band) // 2]) / filling - 1) < 0.01
rough = solve_cell(L0, disorder=0.2)
assert rough["fraction"] > 0.8 and rough["hartree"] < 0.05 * M
kt = sc.k * 300 / sc.e

print(f"relative permittivity = {EPS:.1f}; effective mass = {MASS:.2f} m_e")
print(f"example cell side = {L0:.2f} nm")
print(f"Coulomb constant k = {K:.5f} eV nm")
print(f"alpha: Ewald = {ALPHA:.5f}; direct sum = {alpha_direct:.5f}")
print(f"unit image correction M = {M:.4f} eV")
print(f"well width = {WIDTH:.2f} nm; core sigma = {SIGMA:.2f} nm")
print(f"deep well = {DEEP:.1f} eV; weak well = {WEAK:.1f} eV")
print(f"isolated deep state energy = {iso:.4f} eV")
print(f"isolated deep state rms radius = {np.sqrt(r2):.4f} nm")
print(f"weak-well scattering length = {a_s:.5f} nm")
for L in SIZES:
    print(f"L = {L:.1f} nm: M = {image_energy(L):.4f} eV")
    print(f"  deep: raw = {deep[L]['E']:.4f} eV, "
          f"corrected = {deep_corr[L]:.4f} eV")
    print(f"  weak: raw = {weak[L]['E']:.5f} eV, "
          f"contact formula = {contact[L]:.5f} eV")
    print(f"  weak, wrongly corrected = "
          f"{weak[L]['E'] + image_energy(L):.4f} eV")
for name, data in (("deep", deep[L0]), ("weak", weak[L0])):
    print(f"{name}, example cell: volume fraction = {data['fraction']:.4f}")
    print(f"  face-corner potential = {1000 * data['spread']:.3f} meV")
for q in (0, 1, 2):
    print(f"core charge {q}: level with q_loc = {levels[q][0]:.4f} eV, "
          f"with nominal q = {levels[q][1]:.4f} eV")
print(f"hydrogenic binding: core 1 = {ry:.4f} eV, core 2 = {4*ry:.4f} eV")
print(f"hydrogenic radius, core 1 = {bohr:.3f} nm")
print(f"mean band filling on dense k mesh = {filling:.4f} eV")
print(f"M with clamped-ion permittivity 4 = {image_energy(L0, 4.0):.4f} eV")
print("random potential rms = 0.20 eV, correlation parameter = 0.15 nm")
print(f"  carrier volume fraction = {rough['fraction']:.4f}")
print(f"  carrier Hartree energy = {1000 * rough['hartree']:.3f} meV")
print(f"one electron per cell = {1e21 / L0**3:.3e} cm^-3")
print(f"thermal energy at 300 K = {kt:.5f} eV")
print(f"Boltzmann factor exp(3M/kT) = {np.exp(3 * M / kt):.2e}")
print("checks complete")
```

It prints:

```
relative permittivity = 10.0; effective mass = 0.35 m_e
example cell side = 1.50 nm
Coulomb constant k = 1.43996 eV nm
alpha: Ewald = 2.83730; direct sum = 2.83730
unit image correction M = 0.1362 eV
well width = 0.30 nm; core sigma = 0.10 nm
deep well = 12.0 eV; weak well = 0.5 eV
isolated deep state energy = -2.7753 eV
isolated deep state rms radius = 0.2953 nm
weak-well scattering length = -0.06444 nm
L = 1.5 nm: M = 0.1362 eV
  deep: raw = -2.9239 eV, corrected = -2.7955 eV
  weak: raw = -0.02346 eV, contact formula = -0.02293 eV
  weak, wrongly corrected = 0.1127 eV
L = 2.0 nm: M = 0.1021 eV
  deep: raw = -2.8754 eV, corrected = -2.7765 eV
  weak: raw = -0.01011 eV, contact formula = -0.01001 eV
  weak, wrongly corrected = 0.0920 eV
L = 2.5 nm: M = 0.0817 eV
  deep: raw = -2.8554 eV, corrected = -2.7754 eV
  weak: raw = -0.00525 eV, contact formula = -0.00523 eV
  weak, wrongly corrected = 0.0765 eV
L = 3.0 nm: M = 0.0681 eV
  deep: raw = -2.8424 eV, corrected = -2.7753 eV
  weak: raw = -0.00307 eV, contact formula = -0.00307 eV
  weak, wrongly corrected = 0.0650 eV
deep, example cell: volume fraction = 0.0543
  face-corner potential = 67.505 meV
weak, example cell: volume fraction = 0.9979
  face-corner potential = 2.626 meV
core charge 0: level with q_loc = -0.0235 eV, with nominal q = 0.1127 eV
core charge 1: level with q_loc = -0.0033 eV, with nominal q = -0.1395 eV
core charge 2: level with q_loc = -0.0144 eV, with nominal q = -0.4229 eV
hydrogenic binding: core 1 = 0.0476 eV, core 2 = 0.1905 eV
hydrogenic radius, core 1 = 1.512 nm
mean band filling on dense k mesh = 0.2778 eV
M with clamped-ion permittivity 4 = 0.3405 eV
random potential rms = 0.20 eV, correlation parameter = 0.15 nm
  carrier volume fraction = 0.9898
  carrier Hartree energy = 0.117 meV
one electron per cell = 2.963e+20 cm^-3
thermal energy at 300 K = 0.02585 eV
Boltzmann factor exp(3M/kT) = 7.30e+06
checks complete
```
